# Seniority zero and pair coupled cluster for two electrons

### 1. On the Hamiltonian, and on the word "exact"

Take fixed nuclei, an even number $N$ of electrons, and $M\ge N/2$ real orthonormal spatial orbitals $\phi_p$. Atomic units are used, and the constant nuclear repulsion is left out of all energies. The fermion operators obey $\{a_{p\sigma},a^\dagger_{q\tau}\}=\delta_{pq}\delta_{\sigma\tau}$, with spin labels $\sigma,\tau$, and all other anticommutators vanish. The spin-free Hamiltonian is

$$H=\sum_{pq}\sum_\sigma h_{pq}\,a^\dagger_{p\sigma}a_{q\sigma}+\frac12\sum_{pqrs}\sum_{\sigma\tau}(pq|rs)\,a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.\tag{1}$$

Here $h_{pq}$ contains the kinetic energy and the nuclear attraction, and

$$(pq|rs)=\iint\frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\,\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

Because the orbitals are real, $(pq|rs)=(qp|rs)=(rs|pq)$. The Coulomb and exchange integrals are

$$J_{pq}=(pp|qq),\qquad K_{pq}=(pq|qp)=(pq|pq),$$

so that $K_{pp}=(pp|pp)$. A state or an energy is called *exact* if it is an eigenvector or eigenvalue of (1) in the whole $N$-electron space built from these $M$ orbitals. This is the full configuration interaction (FCI) problem of the given basis.

### 2. On what $N_p$ counts

Write $n_{p\sigma}=a^\dagger_{p\sigma}a_{p\sigma}$ and $n_p=n_{p\uparrow}+n_{p\downarrow}$, and define

$$b^\dagger_p=a^\dagger_{p\uparrow}a^\dagger_{p\downarrow},\qquad b_p=a_{p\downarrow}a_{p\uparrow},\qquad N_p=b^\dagger_pb_p=n_{p\uparrow}n_{p\downarrow}.$$

The operator $N_p$ counts pairs and has eigenvalues 0 and 1. Pair operators on different orbitals commute, because moving one past the other takes four fermion transpositions. On a single orbital, $b_pb^\dagger_p=(1-n_{p\uparrow})(1-n_{p\downarrow})$, and subtracting $b^\dagger_pb_p$ leaves $1-n_p$. Hence

$$[b_p,b^\dagger_q]=\delta_{pq}(1-n_p),\qquad [b_p,b_q]=0,\qquad (b^\dagger_p)^2=0.\tag{2}$$

### 3. On where the binomial coefficient comes from

The combination $n_p-2N_p$ equals 1 on a singly occupied orbital and 0 on an empty or doubly occupied one. The *seniority*

$$\Omega=\sum_p(n_p-2N_p)$$

therefore counts singly occupied orbitals. The determinants with $\Omega=0$ are

$$|I\rangle=\prod_{p\in I}b^\dagger_p\,|\text{vac}\rangle,$$

where $I$ is a set of $N/2$ orbitals. By (2), no orbital can occur twice and the order of the factors is immaterial. Different sets give orthogonal determinants, so the seniority-zero space has dimension

$$\binom{M}{N/2}.$$

Let $P$ be the projector onto this space. On it, $n_{p\uparrow}=n_{p\downarrow}=N_p$.

Every such state is a singlet. The spin-raising operator $\hat S_+=\sum_pa^\dagger_{p\uparrow}a_{p\downarrow}$ satisfies $[\hat S_+,b^\dagger_p]=a^\dagger_{p\uparrow}a^\dagger_{p\uparrow}=0$, so it annihilates $|I\rangle$. So does $\hat S_z$, and therefore so does $\hat S^2=\hat S_-\hat S_++\hat S_z(\hat S_z+1)$.

### 4. On why the other terms drop out

Each creation or annihilation operator on orbital $p$ changes $n_p$ by one. In a seniority-zero determinant every $n_p$ is even. A term of (1) can thus connect two such determinants only if each orbital label occurs in it an even number of times.

In the one-electron part this forces $p=q$, which leaves

$$\sum_ph_{pp}\,n_p\;\to\;\sum_p2h_{pp}N_p,$$

where the arrow denotes restriction to the seniority-zero space. In the two-electron part, either all four labels coincide or they form two distinct pairs, and four labels can be paired in three ways. The surviving integrals fall into four disjoint classes: $(pp|pp)$, and, for $p\ne q$, $(pp|qq)$, $(pq|qp)$ and $(pq|pq)$.

### 5. On the factors of two and the minus sign

**All labels equal.** The terms with $\sigma=\tau$ vanish by the Pauli principle. Each of the other two equals $b^\dagger_pb_p$, so

$$\tfrac12(pp|pp)\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{p\tau}a_{p\tau}a_{p\sigma}=(pp|pp)\,N_p.$$

**Coulomb class.** For $p\neq q$, moving $a_{p\sigma}$ two places to the left costs no sign:

$$\tfrac12J_{pq}\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{q\tau}a_{q\tau}a_{p\sigma}=\tfrac12J_{pq}\,n_pn_q\;\to\;2J_{pq}N_pN_q.$$

**Exchange class.** Here one transposition brings the operators of each orbital together:

$$\tfrac12K_{pq}\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{q\tau}a_{p\tau}a_{q\sigma}=-\tfrac12K_{pq}\sum_{\sigma\tau}(a^\dagger_{p\sigma}a_{p\tau})(a^\dagger_{q\tau}a_{q\sigma}).$$

A spin flip annihilates both an empty and a full orbital, so $a^\dagger_{p\sigma}a_{p\tau}\to\delta_{\sigma\tau}N_p$. Two of the four spin terms remain, and they give $-K_{pq}N_pN_q$.

**Pair-transfer class.** Both creators act on $p$ and both annihilators on $q$, which requires $\sigma\ne\tau$. One spin assignment gives $b^\dagger_pb_q$ and the other gives $(-b^\dagger_p)(-b_q)$:

$$\tfrac12(pq|pq)\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{p\tau}a_{q\tau}a_{q\sigma}=K_{pq}\,b^\dagger_pb_q.$$

The premise of real orbitals enters in this last step, where $(pq|pq)$ is identified with the exchange integral.

Adding the contributions gives $H_0=PHP$, which acts on the seniority-zero space as

$$\boxed{H_0=\sum_p\big[2h_{pp}+(pp|pp)\big]N_p+\sum_{p\ne q}(2J_{pq}-K_{pq})N_pN_q+\sum_{p\ne q}K_{pq}\,b^\dagger_pb_q}\tag{3}$$

The sums over $p\ne q$ run over ordered pairs. Two occupied orbitals therefore contribute $4J_{pq}-2K_{pq}$ to a diagonal element. Two determinants that differ by moving one pair from $q$ to $p$ are coupled by $K_{pq}$, with no permutation sign because the pair operators commute. All other off-diagonal elements vanish.

### 6. On the difference between $H_0$ and $H$

Equation (3) is a projection, and $H$ need not commute with $\Omega$. For two electrons, the matrix element of $H$ between the spatial functions $\phi_p\phi_p$ and $(\phi_p\phi_q+\phi_q\phi_p)/\sqrt2$, of seniority 0 and 2, is

$$\sqrt2\,\big[h_{pq}+(pp|pq)\big],$$

and no premise makes it vanish. Since $H_0$ is the restriction of $H$ to a subspace of singlets, the Rayleigh–Ritz principle gives

$$\text{every eigenvalue of }H_0\;\ge\;E_{\mathrm s},\tag{4}$$

where $E_{\mathrm s}$ is the lowest exact singlet energy.

### 7. On why the choice of orbitals matters

For a real orthogonal matrix $U$, put

$$\tilde a^\dagger_{k\sigma}=\sum_pU_{pk}\,a^\dagger_{p\sigma},\qquad a^\dagger_{p\sigma}=\sum_kU_{pk}\,\tilde a^\dagger_{k\sigma}.\tag{5}$$

The transformation is canonical, because

$$\{\tilde a_{k\sigma},\tilde a^\dagger_{l\tau}\}=\delta_{\sigma\tau}\sum_pU_{pk}U_{pl}=\delta_{\sigma\tau}\delta_{kl}.$$

The operator $H$ keeps the form (1), with transformed integrals, and its spectrum is unchanged. A new pair operator, however, is

$$\tilde b^\dagger_k=\sum_{pq}U_{pk}U_{qk}\,a^\dagger_{p\uparrow}a^\dagger_{q\downarrow},$$

which contains terms with $p\ne q$. Each orbital set thus has its own $\Omega$, $P$ and $H_0$. Equations (3) and (4) hold for each set separately.

### 8. On "a two-electron singlet has seniority zero"

Any two-electron state with $S_z=0$ can be written as

$$|\Psi\rangle=\sum_{pq}C_{pq}\,a^\dagger_{p\uparrow}a^\dagger_{q\downarrow}|\text{vac}\rangle,\qquad\sum_{pq}|C_{pq}|^2=1.$$

Raising the spin gives

$$\hat S_+|\Psi\rangle=\sum_{p<q}(C_{pq}-C_{qp})\,a^\dagger_{p\uparrow}a^\dagger_{q\uparrow}|\text{vac}\rangle,$$

so the state is a singlet precisely when $C$ is symmetric. The commuting operators $H$ and $\hat S^2$ have real matrices in the determinant basis, so their common eigenvectors can be chosen real. From here on, $\Psi$ is such a real singlet eigenstate, with energy $E_\Psi$.

Substituting (5) replaces $C$ by $U^{\mathsf T}CU$. By the spectral theorem for real symmetric matrices, some orthogonal $U$ makes this matrix diagonal, with real entries $c_k$. In those orbitals

$$|\Psi\rangle=\sum_kc_k\,\tilde b^\dagger_k|\text{vac}\rangle,\qquad\sum_kc_k^2=1.\tag{6}$$

The state has seniority zero, so $P\Psi=\Psi$. Applying $P$ to $H\Psi=E_\Psi\Psi$ then gives

$$H_0\Psi=E_\Psi\Psi.\tag{7}$$

The matrix $U$ is built from $C$, so the orbitals in (6) belong to the particular state $\Psi$.

### 9. On "in its natural orbitals"

Natural orbitals are the eigenvectors of the density matrix $\gamma_{pq}=\sum_\sigma\langle\Psi|a^\dagger_{p\sigma}a_{q\sigma}|\Psi\rangle$. Removing one electron gives

$$a_{q\uparrow}|\Psi\rangle=\sum_rC_{qr}\,a^\dagger_{r\downarrow}|\text{vac}\rangle,\qquad a_{q\downarrow}|\Psi\rangle=-\sum_rC_{rq}\,a^\dagger_{r\uparrow}|\text{vac}\rangle.$$

Taking scalar products yields $\gamma=CC^{\mathsf T}+C^{\mathsf T}C=2C^2$. The orbitals of (6) are therefore natural orbitals, with occupations $2c_k^2$.

The converse needs a condition. If the occupations are all distinct, the eigenvectors of $\gamma$ are fixed up to sign and order, and they diagonalise $C$. If $c_k=-c_l\ne0$, then $\gamma$ is degenerate on a plane on which $C$ is not.

For example, $(b^\dagger_1-b^\dagger_2)|\text{vac}\rangle/\sqrt2$ has both occupations equal to 1, so $(\phi_1\pm\phi_2)/\sqrt2$ are natural orbitals as well. In them $C$ is purely off-diagonal and the state has seniority 2. For a two-electron singlet, "natural orbitals" will therefore mean a set that diagonalises $C$.

### 10. On why the exponential stops after one term

Pair coupled cluster doubles (pCCD) starts from a seniority-zero determinant $\Phi$, with occupied orbitals $i$ and empty orbitals $a$. Its state is $e^T|\Phi\rangle$, with real amplitudes in

$$T=\sum_{ia}t_{ia}\,b^\dagger_ab_i.$$

The energy and the amplitude equations are defined by

$$E=\langle\Phi|e^{-T}He^T|\Phi\rangle,\qquad r_{ia}=\langle\Phi|b^\dagger_ib_a\,e^{-T}He^T|\Phi\rangle=0.\tag{8}$$

The operator $T$ moves whole pairs and so commutes with $P$. The bras and the ket in (8) have seniority zero. Hence $H$ may be replaced by $H_0$ in (8), for any $N$.

Now set $N=2$ and write $|p\rangle=b^\dagger_p|\text{vac}\rangle$, in any orbital set. With a single pair, $N_pN_q=0$ for $p\ne q$, and (3) becomes the real symmetric $M\times M$ matrix

$$A_{pq}=2h_{pp}\,\delta_{pq}+K_{pq}.\tag{9}$$

Take $|\Phi\rangle=|1\rangle$, so that $T=\sum_{a>1}t_a\,b^\dagger_ab_1$. By (2), $b_1$ commutes with each $b^\dagger_a$ and $b_1^2=0$. Thus $T^2=0$ and $e^{\pm T}=1\pm T$.

The ket $e^T|1\rangle$ has the components $x=(1,t_2,\dots,t_M)^{\mathsf T}$. The bras are $\langle1|e^{-T}=\langle1|$ and $\langle a|e^{-T}=\langle a|-t_a\langle1|$. Equations (8) become

$$E=(Ax)_1=A_{11}+\sum_{a>1}A_{1a}t_a,\qquad r_a=(Ax)_a-t_aE=0.\tag{10}$$

Together these are the $M$ rows of $Ax=Ex$. The pCCD solutions for one pair are therefore the eigenvectors of $A$ with nonzero first component, rescaled to make that component 1.

In the natural orbitals of $\Psi$, equation (7) reads $Ac=E_\Psi c$. Label the orbitals so that $|c_1|$ is largest. Normalisation then gives $c_1^2\ge1/M$, so division by $c_1$ is allowed, and

$$t_a=\frac{c_a}{c_1},\qquad e^T|\Phi\rangle=\frac{|\Psi\rangle}{c_1},\qquad E=E_\Psi.\tag{11}$$

### 11. On "orbital-optimised"

Orbital-optimised pCCD is defined by making the Lagrangian

$$L=E+\sum_{a>1}z_a\,r_a$$

stationary with respect to the multipliers $z_a$, the amplitudes $t_a$ and the orbitals. It remains to show that (11) meets all three conditions.

**Multipliers.** The condition $\partial L/\partial z_a=r_a=0$ is (10).

**Amplitudes.** Inserting the expressions for $E$ and $r_a$ from (10) gives

$$L=y^{\mathsf T}Ax,\qquad y=\Big(1-\sum_{a>1}z_at_a,\;z_2,\dots,z_M\Big)^{\mathsf T}.$$

Both $x$ and the first component of $y$ depend on $t_a$, so

$$\frac{\partial L}{\partial t_a}=(y^{\mathsf T}A)_a-z_a(Ax)_1.$$

Let $c$ be any normalised eigenvector of $A$ with $c_1\ne0$, put $x=c/c_1$, and choose $z_a=c_1c_a$. The first component of $y$ is then $1-\sum_{a>1}c_a^2=c_1^2$, so $y=c_1c$. Since $A$ is symmetric, $y^{\mathsf T}A=Ey^{\mathsf T}$, and the derivative is $Ez_a-z_aE=0$.

**Orbitals.** Write $U=e^\kappa$ with $\kappa$ real and antisymmetric, and define $\hat\kappa=\sum_{pq\sigma}\kappa_{pq}a^\dagger_{p\sigma}a_{q\sigma}$. From $[\hat\kappa,a^\dagger_{q\sigma}]=\sum_p\kappa_{pq}a^\dagger_{p\sigma}$ it follows that $e^{\hat\kappa}a^\dagger_{k\sigma}e^{-\hat\kappa}$ is the operator $\tilde a^\dagger_{k\sigma}$ of (5). Rotating the orbitals at fixed $t$ and $z$ thus multiplies the ket by $e^{\hat\kappa}$ and the bra by $e^{-\hat\kappa}$. With $|c\rangle=\sum_pc_p|p\rangle$, the factors $c_1$ and $1/c_1$ cancel, and

$$L(\kappa)=\langle c|e^{-\hat\kappa}He^{\hat\kappa}|c\rangle=E+\langle c|[H,\hat\kappa]|c\rangle+O(\kappa^2).\tag{12}$$

The full $H$ appears here, because $\hat\kappa$ breaks pairs. In the natural orbitals, $|c\rangle=|\Psi\rangle$ is an eigenvector of the full $H$, so the linear term is $(E_\Psi-E_\Psi)\langle\Psi|\hat\kappa|\Psi\rangle=0$. All three conditions hold.

### 12. On which stationary point is meant

In any orbital set, a two-electron pCCD energy is an eigenvalue of $A$, and by (4) it cannot lie below $E_{\mathrm s}$. By (11), the value $E_{\mathrm s}$ is reached in the natural orbitals of the lowest singlet. Therefore

$$\boxed{\min_{\text{orbitals}}\;\min_{\text{solutions of (10)}}E=E_{\mathrm s}\qquad(N=2)}\tag{13}$$

For two electrons, a spin-free Hamiltonian and real orbitals, every real singlet eigenstate is a stationary point of orbital-optimised pCCD. The stationary point of lowest energy gives the exact lowest singlet energy and, after normalisation, the exact state.

### 13. On what changes with a second pair

The argument used $T^2=0$ and the diagonal form (6). With two pairs in orbitals $i,j$, the term $T^2/2$ gives the determinant with pairs in $a,b$ the coefficient $t_{ia}t_{jb}+t_{ib}t_{ja}$. That coefficient is fixed by the others, so for $M=4$ there are four amplitudes for five coefficient ratios.

For $p\ne q$, the operator $a^\dagger_{p\sigma}a_{q\sigma}$ makes two even occupations odd. A seniority-zero state therefore has a diagonal $\gamma$, whatever $N$ is. If the eigenvalues of $\gamma$ are distinct, the natural orbitals are the sole set in which the state can have seniority zero, up to signs and order, which leave $P$ unchanged.

Define the seniority-zero weight of a normalised state as $w=\langle\Psi|P|\Psi\rangle$. Distinct occupations, together with $w<1$ in the natural orbitals, then prove that no real orbital set gives the state seniority zero.

### 14. The equally spaced H₄ chain in numbers

Place four protons on a line at $R_\mu=(\mu-1)d$, for $\mu=1,\dots,4$, with $d$ = 1.8 bohr. Each carries one normalised Gaussian $(2\alpha/\pi)^{3/4}e^{-\alpha|\mathbf r-\mathbf R_\mu|^2}$, with an assumed exponent $\alpha$ = 0.4 bohr⁻². Thus $M=4$, and all numbers below belong to this model.

Write $D_{\mu\nu}=R_\mu-R_\nu$, $\bar R_{\mu\nu}=(R_\mu+R_\nu)/2$ and $F_0(u)=\int_0^1e^{-us^2}ds$. The Gaussian product theorem gives the overlap $S_{\mu\nu}=e^{-\alpha D_{\mu\nu}^2/2}$ and the integrals

$$h_{\mu\nu}=S_{\mu\nu}\Big[\frac\alpha2\big(3-\alpha D_{\mu\nu}^2\big)-2\sqrt{\frac{2\alpha}{\pi}}\sum_{\lambda=1}^4F_0\big(2\alpha(\bar R_{\mu\nu}-R_\lambda)^2\big)\Big],$$

$$(\mu\nu|\lambda\rho)=2\sqrt{\frac\alpha\pi}\;S_{\mu\nu}S_{\lambda\rho}\,F_0\big(\alpha(\bar R_{\mu\nu}-\bar R_{\lambda\rho})^2\big).$$

Two orthonormal sets are compared. The *core orbitals* solve $hv=\varepsilon Sv$ and are ordered by increasing $\varepsilon$. The *natural orbitals* are those of the FCI ground state for the electron number in question, ordered by decreasing occupation.

**Two electrons, H₄²⁺.** There are 16 determinants with $S_z=0$, of which 4 have seniority zero. Diagonalising $H$ gives a singlet ground state at -3.227979 hartree. In its natural orbitals, the matrix (9), in hartree, and the coefficients (6) are:

| $k$ | $A_{k1}$ | $A_{k2}$ | $A_{k3}$ | $A_{k4}$ | $c_k$ | $x_k$ |
|---|---|---|---|---|---|---|
| 1 | -3.1820 | 0.1601 | 0.0835 | 0.0474 | 0.9672 | 1 |
| 2 | 0.1601 | -2.6223 | 0.0693 | 0.0717 | -0.2488 | -0.2573 |
| 3 | 0.0835 | 0.0693 | -1.9764 | 0.1684 | -0.0494 | -0.0510 |
| 4 | 0.0474 | 0.0717 | 0.1684 | -1.2654 | -0.0100 | -0.0104 |

The last column comes from solving (10). At fixed $E$ the equations $r_a=0$ are linear in the amplitudes, and the remaining equation for $E$ is solved by Newton's method, starting from $A_{11}$. The resulting amplitudes equal $c_a/c_1$, and the pCCD energy is -3.227979 hartree, the FCI value, as (11) requires.

In the core orbitals the lowest pCCD energy lies higher by 0.03369 hartree. There the gradient in (12) for mixing orbitals 1 and 3 has the magnitude $|\partial L/\partial\kappa_{31}|$ = 0.395 hartree, so the core orbitals are not stationary.

**Four electrons, neutral H₄.** There are 36 determinants with $S_z=0$, of which 6 have seniority zero. In the natural orbitals of this system, the diagonal element of (3) for $I=\{1,2\}$ is

$$A_{11}+A_{22}+4J_{12}-2K_{12},$$

with $A$ again defined by (9). The values $A_{11}$ = -3.1668, $A_{22}$ = -2.6104, $J_{12}$ = 0.4439 and $K_{12}$ = 0.1523, all in hartree, give -4.3060 hartree. Diagonalising (3) for both electron numbers and both orbital sets gives the following energies, in hartree, beside the weights $w$ of the FCI ground state:

| $N$ | Orbitals | $w$ | Lowest eigenvalue of $H_0$ | FCI energy | Difference |
|---|---|---|---|---|---|
| 2 | core | 0.95040 | -3.19429 | -3.22798 | 0.03369 |
| 2 | natural | 1.00000 | -3.22798 | -3.22798 | 0 |
| 4 | core | 0.78420 | -4.15364 | -4.35059 | 0.19695 |
| 4 | natural | 0.98773 | -4.33236 | -4.35059 | 0.01823 |

The four-electron ground state is nondegenerate among the states with $S_z=0$. Its natural occupations are 1.9765, 1.9315, 0.0734 and 0.0187. They are distinct, and in the natural orbitals a weight of 0.0123 lies outside the seniority-zero space.

By comment 13, no real orbital set gives this state seniority zero. For the neutral model chain, the lowest eigenvalue of $H_0$ therefore lies strictly above the FCI energy in every such set, and no pCCD state equals the ground state. For the same chain with two electrons, orbital-optimised pCCD gives the ground state exactly.